# Helium's static polarizability: coupled Hartree-Fock and the effect of electron correlation: a program that tests the result

```python
# Result under test: the static dipole polarizability alpha of a helium atom is
# about 1.32 atomic units in coupled-perturbed Hartree-Fock (CPHF) at the basis
# limit and about 1.38 for the exact nonrelativistic two-electron problem, so
# the difference is electron correlation.
# Definition: E(F) = E(0) - alpha F^2/2 - gamma F^4/24, electron energy +F z.
# P, Q: radial parts of the occupied orbital and of its first-order change.
# Atomic units are used inside; fixed nucleus, Coulomb Hamiltonian.
import numpy as np
from numpy.polynomial.laguerre import laggauss
from scipy import constants as sc
from scipy.linalg import eigh, eig, solve, cho_factor, cho_solve
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from pyscf import gto

Z = 2.0


# ---------- Gaussian basis: Hartree-Fock and its linear response ----------
def integrals(exponents_by_l):
    shells = [[l, [float(e), 1.0]]
              for l, exps in enumerate(exponents_by_l) for e in exps]
    mol = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)
    overlap = mol.intor("int1e_ovlp")
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    n = overlap.shape[0]
    repulsion = mol.intor("int2e").reshape(n, n, n, n)
    return overlap, core, repulsion, mol.intor("int1e_r")[2]


def hartree_fock(ints, field=0.0):
    overlap, core, repulsion, z = ints
    n = len(overlap)
    h = core + field * z
    coulomb = np.zeros((n, n))
    for _ in range(150):
        levels, orbitals = eigh(h + coulomb, overlap)
        c = orbitals[:, 0]
        new = (repulsion.reshape(n * n, n * n)
               @ np.outer(c, c).ravel()).reshape(n, n)
        change = np.abs(new - coulomb).max()
        coulomb = new
        if change < 1e-10:
            break
    assert change < 1e-10, "Hartree-Fock iteration did not converge"
    energy = 2 * c @ h @ c + c @ coulomb @ c
    return energy, levels[0], orbitals, coulomb


def cphf(ints):
    overlap, core, repulsion, z = ints
    energy, level, orbitals, coulomb = hartree_fock(ints)
    c = orbitals[:, 0]
    exchange = np.einsum("acb,c->ab", repulsion @ c, c)
    response = core + coulomb - level * overlap + 2 * exchange
    b = z @ c
    return 4 * b @ solve(response, b), energy, orbitals


s_set = 0.06 * 2.2 ** np.arange(14)
p_set = 12.0 / 2.2 ** np.arange(9)
p_table = []
for count in range(3, 10):
    ints = integrals([s_set, p_set[:count]])
    alpha_count, energy_gauss, _ = cphf(ints)
    p_table.append((count, p_set[count - 1], alpha_count))
alpha_gauss = p_table[-1][2]
table_values = np.array([row[2] for row in p_table])
assert np.all(np.diff(table_values) > -1e-8)

# polarizability from its definition, by energies in finite fields
field = 0.005
e_zero = hartree_fock(ints)[0]
alpha_f1 = -2 * (hartree_fock(ints, field)[0] - e_zero) / field**2
alpha_f2 = -2 * (hartree_fock(ints, 2 * field)[0] - e_zero) / (2 * field)**2
alpha_field = (4 * alpha_f1 - alpha_f2) / 3
gamma_sp = 4 * (alpha_f2 - alpha_f1) / field**2
assert abs(alpha_field - alpha_gauss) < 2e-5

# same number of added functions, tight instead of diffuse
alpha_start = p_table[1][2]
tight_set = np.concatenate([p_set[:4], 12.0 * 2.2 ** np.array([1, 2])])
alpha_tight = cphf(integrals([s_set, tight_set]))[0]
alpha_diffuse = p_table[3][2]
assert alpha_tight - alpha_start < 0.05 * (alpha_diffuse - alpha_start)


# ---------- Hartree-Fock limit on a radial Chebyshev grid ----------
N, R = 70, 20.0
k = np.arange(N + 1)
x = np.cos(np.pi * k / N)
end_factor = np.where((k == 0) | (k == N), 2.0, 1.0) * (-1.0) ** k
D = np.outer(end_factor, 1 / end_factor) / (x[:, None] - x + np.eye(N + 1))
D -= np.diag(D.sum(axis=1))
D *= -2 / R
D2 = D @ D
r = R * (1 - x) / 2
ri = r[1:-1]


def cumulative(f):
    return np.concatenate([[0.0], solve(D[1:, 1:], f[1:])])


U = 1 - (1 + 1.7 * ri) * np.exp(-3.4 * ri)  # r times the Coulomb potential
for _ in range(80):
    radial = -0.5 * D2[1:-1, 1:-1] + np.diag((U - Z) / ri)
    values, vectors = eig(radial)
    lowest = np.argmin(values.real)
    eps = values[lowest].real
    P = np.zeros(N + 1)
    P[1:-1] = vectors[:, lowest].real
    P *= np.sign(P[np.argmax(np.abs(P))]) / np.sqrt(cumulative(P**2)[-1])
    U_new = solve(D2[1:-1, 1:-1], -P[1:-1]**2 / ri - D2[1:-1, -1])
    grid_change = np.abs(U_new - U).max()
    U = U_new
    if grid_change < 1e-10:
        break
assert grid_change < 1e-8
coulomb_density = np.zeros(N + 1)
coulomb_density[1:-1] = P[1:-1]**2 * U / ri
energy_grid = 2 * eps - cumulative(coulomb_density)[-1]

# unknowns: Q at interior points, W = r * induced potential at points 1..N
m = N - 1
uncoupled = (-0.5 * D2[1:-1, 1:-1]
             + np.diag(1 / ri**2 + (U - Z) / ri - eps))
system = np.zeros((m + N, m + N))
system[:m, :m] = uncoupled
system[:m, m:m + m] = np.diag(P[1:-1] / ri)
system[m:2 * m, :m] = np.diag(2 * P[1:-1] / ri)
system[m:2 * m, m:] = D2[1:-1, 1:]
system[m:2 * m, m:2 * m] -= np.diag(2 / ri**2)
system[-1, m:] = D[-1, 1:]
system[-1, -1] += 1 / R
source = np.concatenate([-ri * P[1:-1], np.zeros(N)])
solution = solve(system, source)
Q = np.concatenate([[0.0], solution[:m], [0.0]])
W = np.concatenate([[0.0], solution[m:]])
alpha_cumulative = -4 / 3 * cumulative(r * P * Q)
alpha_hf = alpha_cumulative[-1]
Q_free = np.concatenate([[0.0], solve(uncoupled, source[:m]), [0.0]])
alpha_uncoupled = -4 / 3 * cumulative(r * P * Q_free)[-1]
# potential of both electrons near the nucleus is (slope) * z
shielding = -2 * (D2[0] @ W) / 2
r2_hf = cumulative(r**2 * P**2)[-1]


def median_radius(cumulated):
    curve = CubicSpline(r, cumulated / cumulated[-1])
    return brentq(lambda s: float(curve(s)) - 0.5, 0.1, 8.0)


median_density = median_radius(cumulative(P**2))
median_alpha = median_radius(alpha_cumulative)
assert abs(energy_grid - energy_gauss) < 5e-5
assert abs(alpha_hf - alpha_gauss) < 1e-3  # finite Gaussian s and p sets
assert abs(alpha_hf - 1.32) < 0.005
assert abs(shielding - 1) < 1e-4
assert alpha_uncoupled > alpha_hf
assert median_alpha > median_density


# ---------- exact two-electron problem with explicit r12 ----------
def correlated(a, degree, repulsion):
    nodes, w = laggauss(14)
    g = w * np.exp(nodes)
    u, v, t = [q.ravel() for q in np.meshgrid(
        nodes / a, nodes / a, nodes / (2 * a), indexing="ij")]
    r1, r2, r12 = (v + t) / 2, (u + t) / 2, (u + v) / 2
    weight = np.einsum("i,j,k->ijk", g, g, g).ravel() * r1 * r2 * r12
    cosine = (r1**2 + r2**2 - r12**2) / (2 * r1 * r2)
    sine = np.sqrt(np.maximum(0.0, 1 - cosine**2))
    zero = np.zeros_like(r1)
    p1 = np.array([r1, zero, zero])
    p2 = np.array([r2 * cosine, r2 * sine, zero])
    potential = -Z / r1 - Z / r2 + repulsion / r12

    def primitive(i, j, l, ra, rb, pa, pb):
        f = ra**i * rb**j * r12**l * np.exp(-a * (ra + rb))
        pull = l * (pa - pb) / r12**2
        return (f, f * ((i / ra - a) * pa / ra + pull),
                f * ((j / rb - a) * pb / rb - pull))

    s_val, s_grad, p_val, p_grad = [], [], [], []
    unit = np.eye(3)[:, :, None]
    for i in range(degree + 1):
        for j in range(degree + 1 - i):
            for l in range(degree + 1 - i - j):
                f, f1, f2 = primitive(i, j, l, r1, r2, p1, p2)
                h, h2, h1 = primitive(i, j, l, r2, r1, p2, p1)
                if i >= j:
                    s_val.append((f + h)[None])
                    s_grad.append(np.concatenate([f1 + h1, f2 + h2]))
                p_val.append(p1 * f + p2 * h)
                d1 = unit * f + p1[:, None] * f1 + p2[:, None] * h1
                d2 = unit * h + p1[:, None] * f2 + p2[:, None] * h2
                p_grad.append(np.concatenate([d1, d2]).reshape(18, -1))

    def matrices(val, grad, average):
        val, grad = np.array(val), np.array(grad)
        norm = np.sqrt((val**2 * weight).sum(axis=(1, 2)) * average)
        val /= norm[:, None, None]
        grad /= norm[:, None, None]
        n = len(val)
        flat, gflat = val.reshape(n, -1), grad.reshape(n, -1)
        over = (val * weight).reshape(n, -1) @ flat.T * average
        ham = (val * weight * potential).reshape(n, -1) @ flat.T
        ham += 0.5 * (grad * weight).reshape(n, -1) @ gflat.T
        ham *= average
        return val, (over + over.T) / 2, (ham + ham.T) / 2

    s_val, s_over, s_ham = matrices(s_val, s_grad, 1.0)
    p_val, p_over, p_ham = matrices(p_val, p_grad, 1 / 3)
    energies, states = eigh(s_ham, s_over)
    psi = states[:, 0] @ s_val[:, 0]
    b = np.einsum("adn,dn->a", p_val, (p1 + p2) * psi * weight) / 3
    alpha = 2 * b @ solve(p_ham - energies[0] * p_over, b)
    return energies[0], alpha, np.sum(weight * psi**2 * r1**2)


e_free, alpha_free, _ = correlated(2.0, 3, 0.0)
alpha_free_analytic = 9 / Z**4  # two independent hydrogen-like electrons
assert abs(e_free + 4) < 1e-7
assert abs(alpha_free - alpha_free_analytic) < 1e-6
_, alpha_deg4, _ = correlated(1.7, 4, 1.0)
energy_exact, alpha_exact, r2_exact = correlated(1.7, 5, 1.0)
assert abs(alpha_exact - alpha_deg4) < 1e-3
assert abs(alpha_exact - 1.38) < 0.005


# ---------- full configuration interaction in Gaussian bases ----------
def full_ci(ints, C):
    overlap, core, eri, z = ints
    n = len(overlap)
    for _ in range(4):
        eri = np.tensordot(eri, C, axes=(0, 0))
    h, dip, one = C.T @ core @ C, C.T @ z @ C, np.eye(n)
    p, q = np.triu_indices(n)
    scale = 1 / np.sqrt(2 * (1 + (p == q)))
    pc, qc = p[:, None], q[:, None]

    def one_body(op):
        total = 0
        for a, b in ((p, q), (q, p)):
            total = total + op[pc, a] * one[qc, b] + op[qc, b] * one[pc, a]
        return 2 * total * np.outer(scale, scale)

    ham = eri[pc, p, qc, q] + eri[pc, q, qc, p]
    ham *= 2 * np.outer(scale, scale)
    ham += one_body(h)
    factor = cho_factor(ham + 2.95 * np.eye(len(p)))
    psi = np.zeros(len(p))
    psi[0] = 1.0
    for _ in range(25):
        psi = cho_solve(factor, psi)
        psi /= np.linalg.norm(psi)
    energy = psi @ ham @ psi
    assert np.linalg.norm(ham @ psi - energy * psi) < 1e-7
    b = one_body(dip) @ psi
    ham += np.outer(psi, psi) - energy * np.eye(len(p))
    return energy, 2 * b @ solve(ham, b, assume_a="pos")


layers = [0.08 * 2.6 ** np.arange(10), 0.05 * 2.4 ** np.arange(7),
          0.12 * 2.7 ** np.arange(4), np.array([0.35, 1.1])]
ci_rows = []
for top, label in ((2, "s,p"), (3, "s,p,d"), (4, "s,p,d,f")):
    ci_ints = integrals(layers[:top])
    alpha_same, energy_same, C = cphf(ci_ints)
    energy_ci, alpha_ci = full_ci(ci_ints, C)
    assert energy_exact < energy_ci < energy_same
    ci_rows.append((label, alpha_same, alpha_ci, energy_ci))
assert max(abs(row[1] - ci_rows[0][1]) for row in ci_rows) < 1e-6
assert ci_rows[0][3] - ci_rows[1][3] > 1e-3
assert abs(ci_rows[-1][2] - alpha_exact) < 0.01  # finite Gaussian basis

# ---------- conversions and sizes of neglected effects ----------
correlation = alpha_exact - alpha_hf
au_si = sc.physical_constants["atomic unit of electric polarizability"][0]
au_field = sc.physical_constants["atomic unit of electric field"][0]
temperature, pressure = 273.15, sc.atm
number_density = pressure / (sc.k * temperature)
chi_hf = number_density * alpha_hf * au_si / sc.epsilon_0
chi_exact = number_density * alpha_exact * au_si / sc.epsilon_0
mass_ratio = sc.m_e / sc.physical_constants["alpha particle mass"][0]
mass_shift = 3 * mass_ratio * alpha_exact
relativity = (Z * sc.fine_structure)**2 * alpha_exact
applied = 1e8 / au_field  # 1 MV/cm
nonlinear = gamma_sp * applied**2 / (6 * alpha_hf)
assert mass_shift + relativity < 0.1 * correlation

print("Polarizabilities in atomic units (a.u.) unless stated")
print(f"s functions: {len(s_set)}, exponents {s_set[0]:.3f} to"
      f" {s_set[-1]:.0f} a0^-2")
print("p functions | smallest exponent (a0^-2) | CPHF alpha")
for count, exponent, value in p_table:
    print(f"  {count}   {exponent:8.4f}   {value:.5f}")
print(f"finite-field HF alpha, 9 p functions: {alpha_field:.5f}")
print(f"4 p functions: {alpha_start:.5f}")
print(f"4 p + 2 tighter: {alpha_tight:.5f}")
print(f"4 p + 2 more diffuse: {alpha_diffuse:.5f}")
print(f"HF energy, Gaussian: {energy_gauss:.6f} hartree")
print(f"HF energy, radial grid: {energy_grid:.6f} hartree")
print(f"HF orbital energy: {eps:.6f} hartree")
print(f"HF-limit alpha, radial grid: {alpha_hf:.5f}")
print(f"alpha, no induced potential (h + one-electron J): {alpha_uncoupled:.5f}")
print(f"induced/applied field at nucleus, opposing: {shielding:.6f}")
print(f"median radius of density: {median_density:.2f} a0")
print(f"median radius of alpha integrand: {median_alpha:.2f} a0")
print(f"no-repulsion alpha, r12 code: {alpha_free:.6f}")
print(f"no-repulsion alpha, analytic: {alpha_free_analytic:.6f}")
print(f"exact-problem energy, degree 5: {energy_exact:.6f} hartree")
print(f"exact-problem alpha, degree 4: {alpha_deg4:.5f}")
print(f"exact-problem alpha, degree 5: {alpha_exact:.5f}")
print("basis | CPHF alpha | FCI alpha | FCI energy (hartree)")
for label, a_hf, a_ci, e_ci in ci_rows:
    print(f"  {label:8s} {a_hf:.5f}  {a_ci:.5f}  {e_ci:.6f}")
print(f"correlation part of alpha: {correlation:.5f}")
print(f"correlation part / HF alpha: {100*correlation/alpha_hf:.2f} %")
print(f"mean r^2 per electron, HF: {r2_hf:.4f} a0^2")
print(f"mean r^2 per electron, correlated: {r2_exact:.4f} a0^2")
print(f"1 a.u. of polarizability: {au_si:.5e} C^2 m^2/J")
print(f"HF alpha in SI: {alpha_hf*au_si:.4e} C^2 m^2/J")
print(f"correlated alpha in SI: {alpha_exact*au_si:.4e} C^2 m^2/J")
print(f"gas: {temperature:.2f} K, {pressure:.0f} Pa")
print(f"ideal-gas number density: {number_density:.4e} m^-3")
print(f"gas eps_r - 1, HF: {chi_hf*1e6:.2f} ppm")
print(f"gas eps_r - 1, correlated: {chi_exact*1e6:.2f} ppm")
print(f"local-field correction, relative: {chi_exact/3:.1e}")
print(f"nuclear-mass effect, estimate: {mass_shift:.1e} a.u.")
print(f"relativistic scale (Z*alpha_fs)^2*alpha: {relativity:.1e} a.u.")
print(f"gamma, s,p HF (d functions about double it): {gamma_sp:.1f} a.u.")
print(f"nonlinear dipole fraction at 1 MV/cm, s,p gamma: {nonlinear:.1e}")
print("finished without a failed check")
```

Output:

```
Polarizabilities in atomic units (a.u.) unless stated
s functions: 14, exponents 0.060 to 1697 a0^-2
p functions | smallest exponent (a0^-2) | CPHF alpha
  3     2.4793   0.12474
  4     1.1270   0.46095
  5     0.5123   0.99730
  6     0.2328   1.29359
  7     0.1058   1.32223
  8     0.0481   1.32225
  9     0.0219   1.32225
finite-field HF alpha, 9 p functions: 1.32225
4 p functions: 0.46095
4 p + 2 tighter: 0.46606
4 p + 2 more diffuse: 1.29359
HF energy, Gaussian: -2.861667 hartree
HF energy, radial grid: -2.861680 hartree
HF orbital energy: -0.917956 hartree
HF-limit alpha, radial grid: 1.32223
alpha, no induced potential (h + one-electron J): 1.48707
induced/applied field at nucleus, opposing: 1.000000
median radius of density: 0.81 a0
median radius of alpha integrand: 1.80 a0
no-repulsion alpha, r12 code: 0.562500
no-repulsion alpha, analytic: 0.562500
exact-problem energy, degree 5: -2.903712 hartree
exact-problem alpha, degree 4: 1.38380
exact-problem alpha, degree 5: 1.38319
basis | CPHF alpha | FCI alpha | FCI energy (hartree)
  s,p      1.32228  1.36874  -2.900368
  s,p,d    1.32228  1.38421  -2.902318
  s,p,d,f  1.32228  1.38579  -2.902523
correlation part of alpha: 0.06095
correlation part / HF alpha: 4.61 %
mean r^2 per electron, HF: 1.1848 a0^2
mean r^2 per electron, correlated: 1.1935 a0^2
1 a.u. of polarizability: 1.64878e-41 C^2 m^2/J
HF alpha in SI: 2.1801e-41 C^2 m^2/J
correlated alpha in SI: 2.2806e-41 C^2 m^2/J
gas: 273.15 K, 101325 Pa
ideal-gas number density: 2.6868e+25 m^-3
gas eps_r - 1, HF: 66.15 ppm
gas eps_r - 1, correlated: 69.20 ppm
local-field correction, relative: 2.3e-05
nuclear-mass effect, estimate: 5.7e-04 a.u.
relativistic scale (Z*alpha_fs)^2*alpha: 2.9e-04 a.u.
gamma, s,p HF (d functions about double it): 17.0 a.u.
nonlinear dipole fraction at 1 MV/cm, s,p gamma: 8.1e-08
finished without a failed check
```
